# Lindhard-based kinetic functionals for model Al, Mg and Si crystals: test program

```python
"""Lindhard-based kinetic functionals (Wang-Teter, WT) versus exact orbitals. Hartree units.
Tests: Lindhard closed form vs quadrature; WT second variation = -1/chi; self-consistent slab
KS and WT energies vs 2nd/3rd-order formulas; Al, Mg, Si densities in a fixed screened local
potential; Si gap at X, f-sum rule, q^2 response, k.p limit; WT compressibility."""
import numpy as np
from numpy.fft import fftn, ifftn
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import expit, xlogy
pi = np.pi
CTF = 0.3*(3*pi**2)**(2/3); CX = -0.75*(3/pi)**(1/3)

def F(eta):
    eta = np.asarray(eta, float)
    e = np.where(eta < 1e-8, 1e-8, eta); e = np.where(abs(e-1) < 1e-10, 1+1e-10, e)
    return np.where(eta < 1e-8, 1.0, 0.5+(1-e*e)/(4*e)*np.log(abs((1+e)/(1-e))))
def chi(q, kF): return float(-kF/pi**2*F(q/(2*kF)))
def kernel(q2, kF):
    eta = np.sqrt(q2)/(2*kF); return 1/F(eta)-1-3*eta**2
def conv(K, f): return ifftn(K*fftn(f)).real
def coulomb(q2): return np.where(q2 > 1e-12, 4*pi/np.maximum(q2, 1e-12), 0.0)

def wt_energy(psi, q2, K, v, inter):
    """Energy per volume and (1/2) dE/dpsi for n = psi^2."""
    n = psi**2; s = abs(psi)**(5/3); Ks = conv(K, s); kin = conv(0.5*q2, psi)
    e = np.mean(psi*kin+CTF*n**(5/3)+0.8*CTF*s*Ks+v*n)
    Hp = kin+(5/3*CTF*n**(2/3)+v)*psi+4/3*CTF*np.sign(psi)*abs(psi)**(2/3)*Ks
    if inter:
        vH = conv(coulomb(q2), n)
        e += np.mean(0.5*vH*n+CX*n**(4/3)); Hp = Hp+(vH+4/3*CX*n**(1/3))*psi
    return e, Hp

def wt_min(nm, kF, q2, v, inter=False):
    K = kernel(q2, kF); P = 1/np.sqrt(1+q2/kF**2); Ng = q2.size
    def parts(x):
        phi = conv(P, x.reshape(q2.shape))*np.sqrt(Ng); c = nm/np.mean(phi**2)
        psi = np.sqrt(c)*phi; e, Hp = wt_energy(psi, q2, K, v, inter)
        return c, psi, e, Hp, np.mean(psi*Hp)/nm
    def fun(x):
        c, psi, e, Hp, mu = parts(x)
        return e/nm, (conv(P, 2*np.sqrt(c)*(Hp-mu*psi))/(nm*np.sqrt(Ng))).ravel()
    r = minimize(fun, np.full(Ng, Ng**-0.5), jac=True, method='L-BFGS-B',
                 options=dict(maxiter=600, ftol=1e-16, gtol=1e-10, maxcor=20))
    assert np.linalg.norm(fun(r.x)[1]) < 1e-5
    c, psi, e, Hp, mu = parts(r.x)
    return e, psi**2, mu

# ---- 1. Lindhard function; slab with the Al density -------------------------------------
aAl = 7.65; n0 = 12/aAl**3; kF = (3*pi**2*n0)**(1/3); G = 2*pi/aAl*np.sqrt(3)
for q in (0.3, G, 2*G):
    num = -quad(lambda k: k*np.log(abs((2*k+q)/(2*k-q))), 0, kF,
                points=[q/2] if q < 2*kF else None, limit=200)[0]/(pi**2*q)
    assert abs(num/chi(q, kF)-1) < 1e-7
pv = quad(lambda k: (kF**2-k*k)/2, -kF, kF, weight='cauchy', wvar=G/2)[0]/(pi**2*G)
assert abs(pv/chi(G, kF)-1) < 1e-7
nz = 33; z = np.arange(nz)*2*pi/(G*nz); q2z = (np.fft.fftfreq(nz, 1/nz)*G)**2
t0 = CTF*n0**(5/3); d = 1e-3
for j in (1, 2):   # second variation of WT by finite difference
    T = wt_energy(np.sqrt(n0*(1+2*d*np.cos(j*G*z))), q2z, kernel(q2z, kF), 0.0, False)[0]
    assert abs((T-t0)/(-(n0*d)**2/chi(j*G, kF))-1) < 1e-4
vext = 2*np.cos(G*z)+2*np.cos(2*G*z)

def ks_slab(lam, nk=800):
    h = G/2/nk; k = (np.arange(nk)+0.5)*h; m = np.arange(-5, 6); wt = h/pi**2
    kin = 0.5*(k[:, None]+m*G)**2; dm = (m[:, None]-m[None, :]) % nz
    n = np.full(nz, n0)
    for it in range(60):
        vH = conv(coulomb(q2z), n); vhx = vH+4/3*CX*n**(1/3)
        vq = (fftn(vhx+lam*vext)/nz).real
        e, c = np.linalg.eigh(vq[dm][None]+kin[:, :, None]*np.eye(len(m)))
        mu = brentq(lambda u: wt*np.clip(u-e, 0, None).sum()-n0, -2, 2, xtol=1e-15)
        occ = np.clip(mu-e, 0, None)
        nq = np.zeros(nz); np.add.at(nq, dm, wt*np.einsum('kin,kn,kjn->ij', c, occ, c))
        nout = ifftn(nq).real*nz
        E = -0.5*wt*(occ**2).sum()+mu*n0+np.mean(-vhx*n+0.5*vH*n+CX*n**(4/3))
        if abs(nout-n).max() < 1e-9: return E
        n = n+0.9*(nout-n)
    raise RuntimeError("no SCF convergence")

def orders(Efun):   # even/odd parts in lambda, Richardson extrapolated
    E0 = t0+CX*n0**(4/3); out = []
    for lam in (0.02, 0.01):
        p, m = Efun(lam), Efun(-lam)
        out.append(np.array([(p+m-2*E0)/(2*lam**2), (p-m)/(2*lam**3)]))
    return (4*out[1]-out[0])/3
c1, c2 = chi(G, kF), chi(2*G, kF); fx = 4/9*CX*n0**(-2/3); gx = -8/27*CX*n0**(-5/3)
e1, e2 = 1-(4*pi/G**2+fx)*c1, 1-(pi/G**2+fx)*c2
K1, K2 = float(kernel(G*G, kF)), float(kernel(4*G*G, kF))
E2f = c1/e1+c2/e2; bbb = (c1/e1/n0)**2*(c2/e2/n0); X3 = gx*n0**3*bbb
T3s = 4/G**2*(c2-c1)/(e1*e1*e2)
T3w = bbb*(-10/27*t0-0.75*n0*G*G-5/27*t0*(K2+2*K1))
ks = orders(ks_slab); wt = orders(lambda lam: wt_min(n0, kF, q2z, lam*vext, True)[0])
print(f"slab: n0={n0:.5f} bohr^-3 kF={kF:.4f} G={G:.4f} bohr^-1 t0={t0:.6f} Ha/bohr^3")
print(f"slab: chi(G)={c1:.5f} chi(2G)={c2:.5f} 1/(Ha bohr^3); fx={fx:.4f} Ha bohr^3")
print(f"slab: eps(G)={e1:.4f} eps(2G)={e2:.4f} K1={K1:.4f} K2={K2:.4f}; lambda=0.02,0.01 Ha")
print(f"E2 [1/(Ha bohr^3)]: formula {E2f:.6f} KS {ks[0]:.6f} WT {wt[0]:.6f}")
print(f"T3 exact {T3s:.5f} T3 WT {T3w:.5f} exchange {X3:.5f} [1/(Ha^2 bohr^3)]")
print(f"E3 KS: formula {T3s+X3:.5f} num {ks[1]:.5f}; WT: formula {T3w+X3:.5f} num {wt[1]:.5f}")
assert abs(ks[0]/E2f-1) < 1e-3 and abs(wt[0]/E2f-1) < 1e-3
assert abs(ks[1]/(T3s+X3)-1) < 5e-3 and abs(wt[1]/(T3w+X3)-1) < 5e-3
assert abs(T3w/T3s-1) > 0.1

# ---- 2. Crystals in a fixed screened potential ------------------------------------------
def cubic_k(N, a):   # irreducible wedge of a shifted simple-cubic mesh
    o = range(1, 2*N, 2)
    p = [(i, j, l) for i in o for j in o for l in o if i >= j >= l and i+j+l < 3*N]
    w = np.array([{1: 1., 2: 3., 3: 6.}[len(set(t))] for t in p])
    return np.array(p)/(2*N)*2*pi/a, w/w.sum()
def hex_k(N, Nz, B):
    f = np.array([(i/N, j/N, (l+0.5)/Nz) for i in range(N) for j in range(N) for l in range(Nz//2)])
    sh = np.array([(i, j, 0) for i in (-1, 0, 1) for j in (-1, 0, 1)])
    c = (f[:, None]+sh[None])@B
    k = c[np.arange(len(f)), (c**2).sum(-1).argmin(1)]; zc = k[:, 0]+1j*k[:, 1]
    key = np.round(np.c_[abs(zc)**2, (zc**6).real, k[:, 2]], 8)+0.0
    _, ix, cnt = np.unique(key, axis=0, return_index=True, return_counts=True)
    return k[ix], cnt/cnt.sum()

class Crystal:
    def __init__(s, A, tau, Z):
        s.A = A; s.B = 2*pi*np.linalg.inv(A).T; s.tau = np.array(tau, float); s.Z = Z
        s.vol = abs(np.linalg.det(A)); s.n0 = Z/s.vol
        s.kF = (3*pi**2*s.n0)**(1/3); s.EF = s.kF**2/2
    def fields(s, m):   # potential, star index, sign of structure factor
        g = np.linalg.norm(m@s.B, axis=-1); S = np.cos(2*pi*(m@s.tau))
        V = np.zeros(g.shape); sid = np.full(g.shape, len(s.sh))
        for i, (_, gn, w) in enumerate(s.sh):
            hit = abs(g-gn) < 1e-6; V[hit] = w*S[hit]; sid[hit] = i
        return V, sid, np.where(abs(S) > 1e-9, np.sign(S), 1.0), S
    def basis(s, gmax):
        r = np.arange(-8, 9); m = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
        return m[np.linalg.norm(m@s.B, axis=1) < gmax]
    def exact(s, ks_, w, qcut, T, lam=1.0, nb=10):
        m = s.basis(qcut+0.8); Gv = m@s.B; V, sid, sg, _ = s.fields(m[:, None]-m[None])
        es, e0, st = [], [], []
        for k in ks_:
            kin = 0.5*((k+Gv)**2).sum(1); ix = np.where(kin < qcut**2/2)[0]
            e, c = np.linalg.eigh(lam*V[np.ix_(ix, ix)]+np.diag(kin[ix]))
            es.append(e[:nb]); e0.append(np.sort(kin[ix])[:nb]); st.append((ix, c[:, :nb]))
        def occupy(e):   # occupations and T->0 estimate E - TS/2 per electron
            mu = brentq(lambda u: 2*(w[:, None]*expit((u-e)/T)).sum()-s.Z, -1, 2, xtol=1e-14)
            f = expit((mu-e)/T); S = -(xlogy(f, f)+xlogy(1-f, 1-f))
            return f, 2*(w[:, None]*(f*e-T*S/2)).sum()/s.Z
        es = np.array(es)
        if T > 0:
            f, E = occupy(es); dE = E-occupy(np.array(e0))[1]
        else:
            nv = s.Z//2; assert es[:, nv].min() > es[:, nv-1].max()
            f = np.zeros_like(es); f[:, :nv] = 1
            dE = 2*(w[:, None]*f*es).sum()/s.Z-0.6*s.EF
        amp = np.zeros(len(s.sh)+1)
        for wk, fk, (ix, c) in zip(w, f, st):
            u = np.ix_(ix, ix)
            amp += wk*np.bincount(sid[u].ravel(), (((c*fk)@c.T)*sg[u]).ravel(), len(amp))
        return 2*amp[:-1]/(s.vol*s.mult), dE
    def setup(s, sh, grid):
        s.sh = sh; fr = [np.round(np.fft.fftfreq(n, 1/n)) for n in grid]
        m = np.stack(np.meshgrid(*fr, indexing='ij'), -1)
        V, s.sid, s.sg, S = s.fields(m); s.q2 = ((m@s.B)**2).sum(-1); s.v = ifftn(V).real*V.size
        s.mult = np.array([(s.sid == i).sum() for i in range(len(sh))])
        s.S = np.array([abs(S[s.sid == i]).mean() for i in range(len(sh))]).round(10)
        s.V = np.array([x[2] for x in sh])*s.S
        s.chi = np.array([chi(x[1], s.kF) for x in sh])
    def wt(s, fac=1.0):
        e, n, mu = wt_min(s.n0*fac, s.kF, s.q2, s.v); nq = fftn(n).real/n.size*s.sg
        return np.array([nq[s.sid == i].mean() for i in range(len(s.sh))]), e, mu

fcc = lambda a: a/2*np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
cub = lambda a, L: [(lab, 2*pi/a*np.sqrt(sum(int(x)**2 for x in lab)), w) for lab, w in L]
aMg, cMg, aSi = 6.07, 9.85, 10.26
Al = Crystal(fcc(aAl), (0, 0, 0), 3)
Al.setup(cub(aAl, [('111', .009), ('200', .028), ('220', 0.)]), (15, 15, 15))
Mg = Crystal(np.array([[aMg, 0, 0], [-aMg/2, aMg*3**.5/2, 0], [0, 0, cMg]]), (1/3, 2/3, 1/4), 4)
Mg.setup([(l, np.linalg.norm(np.array(m)@Mg.B), w) for l, m, w in
          [('10-10', (1, 0, 0), .007), ('0002', (0, 0, 2), .013),
           ('10-11', (1, 0, 1), .018), ('10-12', (1, 0, 2), .029)]], (15, 15, 25))
Si = Crystal(fcc(aSi), (1/8, 1/8, 1/8), 8)
Si.setup(cub(aSi, [('111', -.105), ('220', .020), ('311', .040), ('222', 0.), ('400', 0.)]), (15,)*3)
kAl = cubic_k(20, aAl)
lin = (Al.exact(*kAl, 3.2, 0.01, 0.2)[0]-Al.exact(*kAl, 3.2, 0.01, -0.2)[0])/0.4
ratio = lin[:2]/(Al.chi*Al.V)[:2]
print(f"Al weak-potential bands / Lindhard: 111 {ratio[0]:.3f} 200 {ratio[1]:.3f}")
assert abs(ratio-1).max() < 0.02   # k-mesh and smearing error
print(f"inputs bohr: Al a={aAl} Mg a={aMg} c={cMg} Si a={aSi}; kT Al 0.010 Mg 0.006 Ha")
err = {}
for nm, X, kw, qc, T in (('Al', Al, kAl, 3.2, .01), ('Mg', Mg, hex_k(24, 14, Mg.B), 2.8, .006),
                         ('Si', Si, cubic_k(6, aSi), 3.8, 0.)):
    ax, dE = X.exact(*kw, qc, T); aw, ew, X.mu = X.wt(); X.ax = ax
    print(f"{nm}: n0={X.n0:.5f} bohr^-3 kF={X.kF:.4f} bohr^-1 EF={X.EF:.4f} Ha "
          f"rmsV/EF={np.sqrt(X.mult@X.V**2)/X.EF:.3f}")
    print(" star mult eta w(Ha) |S| V(Ha) V/EF V/|EF-G2/8| F | nG/n0 lin WT KS")
    for i, (l, g, w) in enumerate(X.sh):
        print(f" {l} {X.mult[i]} {g/2/X.kF:.3f} {w:.3f} {X.S[i]:.3f} {X.V[i]:.4f} {X.V[i]/X.EF:.3f} "
              f"{X.V[i]/abs(X.EF-g*g/8):.3f} {-X.chi[i]*pi**2/X.kF:.3f} | "
              f"{X.chi[i]*X.V[i]/X.n0:.4f} {aw[i]/X.n0:.4f} {ax[i]/X.n0:.4f}")
    E2 = 0.5*(X.mult*X.V**2)@X.chi/X.n0; dW = ew/X.n0-0.6*X.EF
    err[nm] = np.sqrt(X.mult@(aw-ax)**2)/X.n0
    print(f" dE/electron (Ha): 2nd order {E2:.5f} WT {dW:.5f} KS {dE:.5f} WT-KS {dW-dE:.5f}")
    print(f" rms/n0 over these stars: KS modulation {np.sqrt(X.mult@ax**2)/X.n0:.4f} "
          f"WT error {err[nm]:.4f}")
assert err['Si'] > err['Al'] and err['Si'] > err['Mg']
assert Si.S[3] == 0 and abs(Si.ax[3]) > 2e-4   # forbidden 222 component is present

# ---- 3. Si: gap at X, response of the gapped crystal ------------------------------------
b = 2*pi/aSi
wv = b*np.array([[1., 0, 0], [-1, 0, 0], [0, 1, 1], [0, -1, -1], [0, 1, -1], [0, -1, 1]])
V6 = Si.fields(np.round((wv[:, None]-wv[None])@Si.A.T/(2*pi)))[0]
lam = 0.01; e6 = np.linalg.eigvalsh(lam*V6+np.diag(0.5*(wv**2).sum(1)))
second = 2*Si.V[0]**2/(b*b/2)
assert abs((e6[4]-e6[3]-2*lam*Si.V[1])/lam**2/(2*second)-1) < 0.01
m = Si.basis(b*np.sqrt(20.5)); Gv = m@Si.B; VS = Si.fields(m[:, None]-m[None])[0]
solve = lambda k: np.linalg.eigh(VS+np.diag(0.5*((k+Gv)**2).sum(1)))
eX = solve(np.array([b, 0, 0]))[0]
print(f"Si X: 2pi/a={b:.4f} bohr^-1 Delta={b*b/2:.4f} V220={Si.V[1]:.4f} 2V111^2/Delta={second:.4f} Ha")
print(f"Si X gap: 1st order {2*Si.V[1]:.4f} 2nd {2*(Si.V[1]+second):.4f} bands {eX[4]-eX[3]:.4f} Ha")
o = range(1, 12, 2)
pts = [(i, j, l) for i in o for j in o for l in o if j >= l and i+j+l < 18]
wk = np.array([2. if j > l else 1. for i, j, l in pts]); wk /= wk.sum(); kk = np.array(pts)/12*b
kp = 0.0
for k, w in zip(kk, wk):
    e, c = solve(k); p = c[:, 4:].T@((k[0]+Gv[:, 0])[:, None]*c[:, :4])
    kp += w*(p**2/(e[4:, None]-e[None, :4])**3).sum()
eps_kp = 1+16*pi/Si.vol*kp; wp = np.sqrt(4*pi*Si.n0)
print(f"Si eps_inf(k.p)={eps_kp:.3f} omega_p={wp:.4f} Ha Penn gap={wp/np.sqrt(eps_kp-1):.4f} Ha")
print(" q(bohr^-1) -chi00 -chiL bound [1/(Ha bohr^3)] Emin(Ha) fsum/(n0 q^2) 1-4pi chi/q^2")
resp = []
for x in (0.004, 0.1, 0.25, 0.5, 1.0):
    q = x*b; h = np.array([q/2, 0, 0]); X0 = S = Sf = 0.0; Emin = 9.0
    for k, w in zip(kk, wk):
        ea, ca = solve(k-h); eb, cb = solve(k+h); M = (cb.T@ca)**2
        D1 = eb[4:, None]-ea[None, :4]; D2 = ea[None, 4:]-eb[:4, None]
        X0 += w*((M[4:, :4]/D1).sum()+(M[:4, 4:]/D2).sum())
        S += w*((M[4:, :4]*D1).sum()+(M[:4, 4:]*D2).sum()); Emin = min(Emin, D1.min(), D2.min())
        Pa = ((k[0]-q/2+Gv[:, 0])@ca[:, :4]**2).sum(); Pb = ((k[0]+q/2+Gv[:, 0])@cb[:, :4]**2).sum()
        Sf += w*(4*q*q+q*(Pa-Pb))
    assert abs(S/Sf-1) < 1e-6                     # closure identity, exact in the basis
    X0 *= 2/Si.vol; fs = 2*S/Si.vol/(Si.n0*q*q); bound = Si.n0*q*q/Emin**2
    assert abs(fs-1) < 0.03 and Emin > 0 and X0 < bound
    resp.append((q, X0))
    print(f" {q:.4f} {X0:.4e} {-chi(q, Si.kF):.5f} {bound:.3e} {Emin:.4f} {fs:.4f} {1+4*pi*X0/q**2:.3f}")
assert abs((1+4*pi*resp[0][1]/resp[0][0]**2)/eps_kp-1) < 2e-3
assert resp[1][1] < 0.1*Si.kF/pi**2
_, ep, mup = Si.wt(1.01); _, em, mum = Si.wt(0.99); dn = 0.02*Si.n0
assert abs((ep-em)/dn-Si.mu) < 1e-4              # mu = dE/dN
dndmu = dn/(mup-mum)
print(f"Si WT: mu={Si.mu:.4f} Ha dn/dmu={dndmu:.4f}; kF/pi^2={Si.kF/pi**2:.4f} 1/(Ha bohr^3)")
assert dndmu > 5*resp[1][1]
print("ALL CHECKS PASSED")
```

Printed output:

```
slab: n0=0.02680 bohr^-3 kF=0.9258 G=1.4226 bohr^-1 t0=0.006893 Ha/bohr^3
slab: chi(G)=-0.07232 chi(2G)=-0.01464 1/(Ha bohr^3); fx=-3.6650 Ha bohr^3
slab: eps(G)=1.1840 eps(2G)=0.9691 K1=-1.4736 K2=-1.6736; lambda=0.02,0.01 Ha
E2 [1/(Ha bohr^3)]: formula -0.076187 KS -0.076187 WT -0.076187
T3 exact 0.08393 T3 WT 0.10926 exchange -0.00514 [1/(Ha^2 bohr^3)]
E3 KS: formula 0.07879 num 0.07879; WT: formula 0.10413 num 0.10413
Al weak-potential bands / Lindhard: 111 0.997 200 0.998
inputs bohr: Al a=7.65 Mg a=6.07 c=9.85 Si a=10.26; kT Al 0.010 Mg 0.006 Ha
Al: n0=0.02680 bohr^-3 kF=0.9258 bohr^-1 EF=0.4286 Ha rmsV/EF=0.171
 star mult eta w(Ha) |S| V(Ha) V/EF V/|EF-G2/8| F | nG/n0 lin WT KS
 111 8 0.768 0.009 1.000 0.0090 0.021 0.051 0.771 | -0.0243 -0.0168 -0.0179
 200 6 0.887 0.028 1.000 0.0280 0.065 0.307 0.669 | -0.0656 -0.0640 -0.0639
 220 12 1.255 0.000 1.000 0.0000 0.000 0.000 0.251 | -0.0000 0.0046 0.0043
 dE/electron (Ha): 2nd order -0.00638 WT -0.00610 KS -0.00615 WT-KS 0.00005
 rms/n0 over these stars: KS modulation 0.1651 WT error 0.0034
Mg: n0=0.01273 bohr^-3 kF=0.7223 bohr^-1 EF=0.2609 Ha rmsV/EF=0.293
 star mult eta w(Ha) |S| V(Ha) V/EF V/|EF-G2/8| F | nG/n0 lin WT KS
 10-10 6 0.827 0.007 0.500 0.0035 0.013 0.043 0.725 | -0.0146 -0.0031 -0.0031
 0002 2 0.883 0.013 1.000 0.0130 0.050 0.226 0.673 | -0.0503 -0.0328 -0.0324
 10-11 12 0.938 0.018 0.866 0.0156 0.060 0.496 0.610 | -0.0547 -0.0439 -0.0435
 10-12 12 1.210 0.029 0.500 0.0145 0.056 0.120 0.274 | -0.0229 -0.0203 -0.0204
 dE/electron (Ha): 2nd order -0.00791 WT -0.00678 KS -0.00678 WT-KS -0.00000
 rms/n0 over these stars: KS modulation 0.1728 WT error 0.0015
Si: n0=0.02963 bohr^-3 kF=0.9573 bohr^-1 EF=0.4582 Ha rmsV/EF=0.570
 star mult eta w(Ha) |S| V(Ha) V/EF V/|EF-G2/8| F | nG/n0 lin WT KS
 111 8 0.554 -0.105 0.707 -0.0742 -0.162 -0.234 0.890 | 0.2164 0.1835 0.2058
 220 12 0.905 0.020 1.000 0.0200 0.044 0.240 0.650 | -0.0426 -0.0273 -0.0346
 311 24 1.061 0.040 0.707 0.0283 0.062 0.492 0.396 | -0.0367 -0.0512 -0.0589
 222 8 1.108 0.000 0.000 0.0000 0.000 0.000 0.347 | -0.0000 0.0541 0.0657
 400 6 1.279 0.000 1.000 0.0000 0.000 0.000 0.239 | -0.0000 -0.0301 -0.0352
 dE/electron (Ha): 2nd order -0.08182 WT -0.07777 KS -0.08752 WT-KS 0.00975
 rms/n0 over these stars: KS modulation 0.6918 WT error 0.0854
Si X: 2pi/a=0.6124 bohr^-1 Delta=0.1875 V220=0.0200 2V111^2/Delta=0.0588 Ha
Si X gap: 1st order 0.0400 2nd 0.1576 bands 0.1450 Ha
Si eps_inf(k.p)=11.536 omega_p=0.6102 Ha Penn gap=0.1880 Ha
 q(bohr^-1) -chi00 -chiL bound [1/(Ha bohr^3)] Emin(Ha) fsum/(n0 q^2) 1-4pi chi/q^2
 0.0024 5.0303e-06 0.09699 1.343e-05 0.1151 0.9995 11.535
 0.0612 2.9992e-03 0.09696 8.772e-03 0.1125 0.9989 11.050
 0.1531 1.5234e-02 0.09679 8.166e-02 0.0922 0.9981 9.167
 0.3062 3.7241e-02 0.09616 8.244e-01 0.0580 0.9983 5.991
 0.6124 5.8638e-02 0.09361 6.100e+00 0.0427 0.9979 2.965
Si WT: mu=0.3787 Ha dn/dmu=0.0995; kF/pi^2=0.0970 1/(Ha bohr^3)
ALL CHECKS PASSED
```
